Interdiffusion in an amorphous Ni-Zr multilayer bonded to a wafer: where the stress comes from

The problem

A thin amorphous Ni-Zr multilayer is bonded to a thick silicon wafer and annealed at 550 K, taken to lie below the glass transition of the film. Its composition varies along the film normal z with a period λ = 5 nm. How fast does this composition wave decay?

Write A for Ni and B for Zr. The atomic fractions are N_A and N_B = 1 − N_A, with a mean of N_A = 0.6. The wave is N_A = mean + δ cos(kz), with k = 2π/λ and an initial amplitude δ₀ = 0.02. All equations are kept to first order in the wave, so N_A and N_B in coefficients stand for the mean values.

The film is a model with these assumed parameters:
• tracer diffusivities D_A = 10⁻²¹ m²/s and D_B = 10⁻²³ m²/s
• equal atomic volumes Ω = 0.017 nm³
• thermodynamic factor Φ = 2
• shear viscosity η = 10¹³ Pa s
• Young's modulus E = 100 GPa and Poisson's ratio ν = 0.35

These are constants of the model, and the film starts without stress. Energy terms from composition gradients, and terms quadratic in the stress, are left out.

Conventions

Tensile stress is positive, and the pressure P is minus one third of the trace of the stress tensor. The fluxes J_A and J_B count atoms per area and time relative to inert markers in the film. An atom is inserted isotropically, so its chemical potential contains the work term PΩ. With the Gibbs-Duhem relation for the chemical part, and without cross terms between the species, the fluxes are

ΩJ_A = −D_A [Φ ∂N_A/∂z + N_A (Ω/k_BT) ∂P/∂z]
ΩJ_B = −D_B [−Φ ∂N_A/∂z + N_B (Ω/k_BT) ∂P/∂z]

A small material element with n atoms has the stress-free volume nΩ. It loses or gains atoms of each species at the rate dn_i/dt = −nΩ ∂J_i/∂z. Differentiating N_A = n_A/n gives

∂N_A/∂t = −∂/∂z [Ω(N_B J_A − N_A J_B)]

The bracket is the interdiffusion flux times Ω. The interdiffusion coefficient D is defined by setting this bracket equal to −D ∂N_A/∂z.

WRONG ATTEMPT (the result of this section is false)

W1. Stress in a bonded film arises from a mismatch in lattice parameter or, in a glass, in mean atomic volume. Nothing else produces it.

W2. Ni and Zr have the same atomic volume in this model. There is no mismatch, so P = 0 throughout the anneal.

W3. Without the pressure terms, the interdiffusion flux becomes
Ω(N_B J_A − N_A J_B) = −Φ (N_B D_A + N_A D_B) ∂N_A/∂z

W4. The coefficient is therefore Darken's, whatever the period:
D_Darken = Φ (N_B D_A + N_A D_B) = 8.12 × 10⁻²² m²/s

The wave would fall to 1/e of its amplitude in 1/(k²D_Darken) = 780 s. This is the wrong answer.

The symptom

Add the two fluxes of the wrong attempt. The volume flux V = Ω(J_A + J_B) is

V = −Φ (D_A − D_B) ∂N_A/∂z

It is not zero, because Ni leaves a Ni-rich region faster than Zr enters it. At a Ni-rich crest the number of atoms in a material element changes at the relative rate

(1/n) dn/dt = −∂V/∂z = −Φ (D_A − D_B) k² δ(t)

Insert the decay claimed by the wrong attempt, δ(t) = δ₀ exp(−D_Darken k² t), and integrate over all times. The relative change in the number of atoms is

−Φ (D_A − D_B) δ₀ / D_Darken = −4.88 %

One third of this stress-free volume strain, −1.63 %, lies along each lateral direction. The wafer, however, holds the lateral size fixed. Some other strain has to cancel the shrinkage, and the wrong attempt has none to offer: at zero stress, both the elastic strain and the viscous strain rate are zero. Thinning the element along z while its lateral size stays fixed does not rescue the argument. It requires shear flow, and shear flow at a nonzero viscosity requires stress.

The faulty line

The fault is in W1. The stress-free volume of an element is nΩ. Equal atomic volumes ensure that swapping a Ni atom for a Zr atom leaves this volume unchanged. They do not ensure that atoms are swapped one for one. Unequal fluxes change n, and a change in n strains a constrained film just as a change in Ω would. W2 inherits the error when it sets P = 0; the algebra in W3 and W4 follows correctly from that false premise.

The mended derivation

Step 1: lateral strain balance. The free surface and mechanical equilibrium give σ_zz = 0. The two lateral stresses are equal, σ_xx = σ_yy = σ, so P = −2σ/3. The lateral strain rate has three parts:
• elastic: [(1 − ν)/E] dσ/dt
• viscous: the deviatoric stress σ − 2σ/3 = σ/3 divided by 2η, which is σ/(6η)
• stress-free: one third of −∂V/∂z

The wafer keeps their sum at zero:

[(1 − ν)/E] dσ/dt + σ/(6η) − (1/3) ∂V/∂z = 0

Step 2: pressure equation. Solve for dσ/dt and multiply by −2/3:

dP/dt = −[2E/(9(1 − ν))] ∂V/∂z − P/τ, with τ = 6η(1 − ν)/E

The source is the divergence of the volume flux. In this film the relaxation time is τ = 390 s.

Step 3: quasi-steady pressure. Let the pressure follow the slowly decaying wave, so that dP/dt can be dropped. The elastic constants then cancel:

P = −(4η/3) ∂V/∂z

Step 4: volume flux with back-pressure. The sum of the full flux laws is

V = −Φ (D_A − D_B) ∂N_A/∂z − (N_A D_A + N_B D_B)(Ω/k_BT) ∂P/∂z

Insert P from step 3. For a wave of wavenumber k, the second derivative of V is −k²V, and therefore

V (1 + k²L²) = −Φ (D_A − D_B) ∂N_A/∂z
L² = 4ηΩ (N_A D_A + N_B D_B)/(3k_BT)

The pressure gradient reduces the volume flux by the factor 1 + k²L². For kL → ∞ the volume flux vanishes, and the two atomic fluxes become equal and opposite.

Step 5: interdiffusion coefficient. The interdiffusion flux with pressure is

Ω(N_B J_A − N_A J_B) = −D_Darken ∂N_A/∂z − N_A N_B (D_A − D_B)(Ω/k_BT) ∂P/∂z

From steps 3 and 4,

∂P/∂z = (4η/3) k² V = −(4η/3) k² Φ (D_A − D_B)(∂N_A/∂z)/(1 + k²L²)

Substitute this and use the identity

(N_B D_A + N_A D_B)(N_A D_A + N_B D_B) − N_A N_B (D_A − D_B)² = D_A D_B

The result is

D(k) = (D_Darken + k²L² D_NP)/(1 + k²L²)
D_NP = Φ D_A D_B/(N_A D_A + N_B D_B)

D(k) tends to the Darken value for kL → 0 and to the Nernst-Planck value D_NP for kL → ∞. In the first limit viscous flow accommodates the unequal fluxes. In the second, the back-pressure equalises them, and the slower species holds back the faster one. If D_A = D_B, the source of stress vanishes and both limits equal ΦD_A.

Step 6: check of the quasi-steady premise. Keep dP/dt. The amplitudes of composition and pressure then obey two coupled linear equations. Their diagonal decay rates are a = k²D_Darken and d = (1 + k²L²)/τ, and the product of their coupling coefficients is positive. The slower decay rate s of the pair satisfies

s = d k²D(k)/(a + d − s), with 0 < s < a

Hence s lies below k²D(k) by a relative amount smaller than a/d, which is itself smaller than D_Darken τ/L² for every k. Here that bound is 1.76 %. Solving the coupled equations for λ = 5 nm gives a shortfall of 1.55 %.

The size of the error

For the model film, L = 4.25 nm. At λ = 5 nm this gives kL = 5.34, and the coefficients are

D_Darken = 8.12 × 10⁻²² m²/s (the wrong answer)
D_NP = 3.31 × 10⁻²³ m²/s
D(k) = 5.95 × 10⁻²³ m²/s (the mended answer)

The wrong attempt overestimates the interdiffusion coefficient by a factor of 13.6. The time to reach 1/e of the amplitude is 1.06 × 10⁴ s instead of 780 s. An anneal stopped at the shorter time would leave 92.9 % of the composition wave in place, where the wrong attempt promises 36.8 %.

The stress that was declared absent follows from steps 3 and 4. At a Ni-rich crest with amplitude δ₀, the quasi-steady lateral stress is

σ = −3P/2 = 2η k² Φ (D_A − D_B) δ₀/(1 + k²L²) = 42.4 MPa

It is tensile, because the crest loses atoms.

The same slip also corrupts a diffusivity extracted from a decay experiment. Suppose the film decays with D(k), and an engineer who knows Φ and D_B reads the result as Darken's coefficient. Solving W4 for D_A gives 5.94 × 10⁻²³ m²/s, which is too low by a factor of 16.8.

The size of the error depends on the period through

D_Darken/D(k) = (1 + k²L²)/(1 + k²L² D_NP/D_Darken)

For the same film with other periods:

Period λ (nm) | kL | D_Darken/D(k)
5 | 5.34 | 13.6
20 | 1.33 | 2.59
80 | 0.333 | 1.11
320 | 0.0834 | 1.01

The error shrinks as the period grows. A test on a long-period stack can therefore agree with the wrong attempt and still give no support for using it on a short-period one. Before setting P = 0 in a constrained film, check two things: whether the atomic volumes differ, and whether the volume flux has a divergence. Equal atomic volumes settle the first question and leave the second open.